# Why saturated As-As bonds can still leave interface traps

An oxide is deposited on an arsenic-terminated GaAs surface. Some surface arsenic atoms bond to the oxide, while others pair up and form As-As bonds. When every bond is counted, no half-filled orbital is left. Yet the gate voltage may still have to supply charge to states near the conduction band. Where could such states come from?

The belief in question is that a surface with every dangling bond saturated has a clean gap. It is tempting for a good reason. A dangling orbital can hold an unpaired electron, often at an energy inside the gap. Pairing it with a partner makes a filled bonding level, which moves down, and an empty antibonding level, which moves up. If both moves are large enough, the gap is clean. Counting electrons, however, says which levels are filled. It does not say how far the empty one has moved.

## A model that can decide

Take a chain of back bonds running from the interface into the semiconductor, with one orbital per atom. Energies are measured from midgap. Arsenic, the more electronegative atom, has orbital energy $-D$ and gallium has $+D$, with $D\ge 0$. Atoms are coupled alternately by $s$ (a bond) and $w$ (the link between successive bonds), with $s>w>0$. Orbitals on different atoms are taken as orthogonal.

Let $a_n$ and $b_n$ be the As and Ga amplitudes in cell $n$, with $n=0$ at the interface. Inside the chain

$$(E+D)a_n=w\,b_n+s\,b_{n-1},\qquad (E-D)b_n=w\,a_n+s\,a_{n+1}. \tag{1}$$

For solutions $a_n=a\lambda^n$, $b_n=b\lambda^n$, multiplying the two equations gives

$$E^2-D^2=(w+s/\lambda)(w+s\lambda)=w^2+s^2+ws(\lambda+1/\lambda). \tag{2}$$

Band states have $\lambda=e^{ik}$. The right side is then smallest at $\lambda=-1$, so the gap runs from $-E_c$ to $E_c$ with

$$E_c=\sqrt{D^2+(s-w)^2}. \tag{3}$$

For $|E|<E_c$, equation (2) gives $\lambda+1/\lambda<-2$. Hence $\lambda$ is real and negative, and one of the two solutions $\lambda$, $1/\lambda$ decays into the crystal.

The chain ends on an As atom whose strong bond has been cut. If its orbital energy is shifted by $u$, the end equation is

$$(E+D-u)a_0=w\,b_0. \tag{4}$$

With $u=0$ there is a state with all $b_n=0$. It has $E=-D$ and $a_{n+1}=-(w/s)a_n$, which decays. This is the dangling-bond state.

Now saturate the orbital with a Ga-like atom, of energy $D$ and coupling $s$. Its equation, $(E-D)b_{-1}=s\,a_0$, is the bulk equation with $a_{-1}=0$. A decaying solution then has all $a_n=0$, and (1) requires $b_n=-(s/w)b_{n-1}$, which grows. No gap state survives, so this kind of saturation does what the belief promises.

## Saturation by another arsenic atom

Instead, join two mirror-image chains by an As-As matrix element $-V$, with $V>0$. The left end obeys

$$(E+D)a_0^L=w\,b_0^L-V a_0^R.$$

In the bonding combination $a_0^R=a_0^L$, and comparison with (4) gives $u=-V$. In the antibonding combination $a_0^R=-a_0^L$, and $u=+V$. Two coupled chains have become two separate end problems.

To solve them, write the bulk equation (1) at $n=0$ for the decaying solution, $(E+D)a=wb+sb/\lambda$, and subtract (4):

$$u\,a=\frac{s\,b}{\lambda}\quad\Rightarrow\quad b=\frac{u\lambda}{s}\,a. \tag{5}$$

The second bulk equation, $(E-D)b=(w+s\lambda)a$, then becomes

$$(E-D)\frac{u\lambda}{s}=w+s\lambda\quad\Rightarrow\quad \lambda=\frac{ws}{u(E-D)-s^2}. \tag{6}$$

Putting (5) into (4) gives $E+D-u=uw\lambda/s$, and with (6)

$$(E+D-u)\,[u(E-D)-s^2]=u\,w^2. \tag{7}$$

Consider an As-As bond as strong as the As-Ga bond it replaces, $V=s$. For the antibonding state $u=s$, and after division by $s$

$$(E-s+D)(E-s-D)=w^2\quad\Rightarrow\quad E=s\pm\sqrt{w^2+D^2}.$$

Equation (6) reads $\lambda=w/(E-D-s)$. The upper sign gives $\lambda=w/(\sqrt{w^2+D^2}-D)$, which exceeds 1 for $D>0$ and is rejected. The lower sign gives

$$E^*=s-\sqrt{w^2+D^2},\qquad \lambda=-\frac{w}{\sqrt{w^2+D^2}+D}. \tag{8}$$

For every $D>0$ this $\lambda$ lies between $-1$ and 0. Then $\lambda+1/\lambda<-2$, and (2) places $E^*$ inside the gap. In this model an equally strong As-As bond leaves a trap whenever the semiconductor is polar.

For $D=0$, $\lambda=-1$ and the state is no longer bound. That is as it should be. Reversing the sign of every orbital in one chain turns the joining element $-V$ into $+V$ and changes nothing else, so with identical atoms and $V=s$ the joined chains form one perfect crystal. For $V=s$ the trap therefore comes from polarity. An isolated As-As bond has its antibonding level at $-D+s$, while an isolated As-Ga bond has it at $\sqrt{D^2+s^2}$. The first is lower, because both partners are low-lying arsenic orbitals, whereas the conduction band is built from the second.

## How strong must the bond be?

Combining $E+D-u=uw\lambda/s$ with the decaying $\lambda(E)$ from (2) gives one shift for each gap energy:

$$u(E)=\frac{s(E+D)}{s+w\lambda(E)}. \tag{9}$$

The denominator cannot vanish, since $w|\lambda|<s$. The energy also rises with $u$: the shift enters the Hamiltonian as $u$ times the projector on the end orbital, so $dE/du$ equals the weight of the normalized state on that orbital, which is positive. As $E$ crosses the gap, $u$ thus increases steadily between its edge values, found by setting $\lambda=-1$ and $E=\mp E_c$. These are $-V_-$ and $V_+$, where

$$V_\pm=\frac{s(E_c\pm D)}{s-w},\qquad V_+V_-=\frac{s^2(E_c^2-D^2)}{(s-w)^2}=s^2. \tag{10}$$

The antibonding state lies in the gap if and only if $V<V_+$, and the bonding state if and only if $V<V_-$. For $D>0$, $E_c+D>s-w$, so $V_+>s$ and therefore $V_-<s$. The bonding level is easier to remove than the antibonding one. Between the thresholds the bond looks healthy from below, with no filled level left in the gap, while its empty level is still a trap.

## A number

Take the round values $D=0.42$, $s=V=2.00$ and $w=1.44$ eV. Then $E_c=\sqrt{0.42^2+0.56^2}=0.70$ eV, a gap of 1.40 eV, and

$$E^*=2.00-\sqrt{1.44^2+0.42^2}=2.00-1.50=0.50\ \text{eV}\quad(0.018\ \text{hartree}).$$

The trap lies 0.20 eV below the conduction edge. The thresholds are $V_-=1.0$ eV and $V_+=4.0$ eV: in this example the As-As coupling would have to be twice the As-Ga coupling to clear the gap.

Direct diagonalization of two joined chains of 150 cells each gives one gap state at this energy. It also gives 301 valence levels for 301 bonds, counting the As-As bond. Two electrons per bond fill these levels and leave the trap empty, so nothing is unsaturated.

This count assumes charge compensation. In tetrahedral bonding each As brings $5/4$ electron to a bond, so an As-As bond receives $5/2$. The extra half electron must be accepted elsewhere at the interface; otherwise it is available to occupy the trap.

The amplitude ratio is $\lambda=-0.75$ per cell. With a cell length of about 0.28 nm, the amplitude decays over $0.28/|\ln 0.75|\approx1.0$ nm. Since $b=\lambda a$ when $u=s$, normalization gives the dimer orbitals a weight $(1-\lambda^2)/(1+\lambda^2)=0.28$. Most of the "dimer state" lies in the semiconductor.

## What the empty level does to a transistor

In equilibrium the level stays almost empty until the Fermi level $\mu$ approaches it. A first electron can enter with either spin. For an assumed charge radius of 0.5 nm and a mean relative permittivity of 11, a second is repelled by roughly 0.26 eV. That puts its level at 0.76 eV, just above the conduction edge; a more spread-out charge would put it lower. Keeping the empty state (weight 1) and the two one-electron states (weight $e^{-(E^*-\mu)/kT}$ each) gives

$$f=\frac{1}{1+\tfrac12 e^{(E^*-\mu)/kT}}. \tag{11}$$

At 300 K, $f$ rises from about $10^{-8}$ at midgap to 0.99 at $\mu=0.60$ eV. Suppose there are $N_t=3\times10^{12}$ dimers per cm², about 1% of a full dimer layer and all with the same trap level, under 5 nm of an alumina-like oxide with relative permittivity 9 and capacitance $C_{ox}=1.59\ \mu$F/cm². At fixed band bending, the trapped negative charge must be balanced by an additional gate voltage

$$\Delta V_G=\frac{eN_t\Delta f}{C_{ox}}=\frac{(1.60\times10^{-19})(3\times10^{12})(0.99)}{1.59\times10^{-6}}\approx0.30\ \text{V}.$$

The traps also empty quickly. In equilibrium, emission balances capture: $e_nf=\sigma v n(1-f)$, with $n=N_ce^{-(E_c-\mu)/kT}$. From (11), $(1-f)/f=\tfrac12e^{(E^*-\mu)/kT}$, so

$$e_n=\tfrac12\sigma vN_c\,e^{-(E_c-E^*)/kT}. \tag{12}$$

For a rough capture cross-section $\sigma=10^{-15}$ cm², $v=4.2\times10^7$ cm/s and $N_c=4.4\times10^{17}$ cm⁻³, the emission time $1/e_n$ is about 0.25 µs at 300 K. It is about 0.02 µs at 400 K if the trap depth, mass and cross-section are held fixed. Such traps follow a slow gate sweep.

## Beside a real interface

The gap, the oxide values and the electron mass behind $v$ and $N_c$ are in the regime of GaAs under alumina, but the chain is not a fit to GaAs. Its own mass is 0.23 electron masses, against roughly 0.067 in GaAs. Refitting $s=V$ and $w$ to the lighter mass, with $D$ and the gap fixed, moves the trap only to 0.53 eV. Stretching the dimer by 5%, with $V$ assumed to vary as the inverse square of its length, gives 0.44 eV. Oxide-induced shifts of both As orbitals by $+0.5$ or $-0.5$ eV give 0.61 or 0.33 eV, and opposite shifts of 0.5 eV give 0.52 eV. Rough estimates give 0.01 eV for lattice relaxation on filling and 0.02 eV for the repulsion between one pair of filled traps at their mean spacing. With many randomly placed traps these repulsions add up unevenly, which spreads the levels and makes the filling more gradual than (11). For the density and oxide thickness above, with the gate as a screening plane, the spread is roughly 0.06 eV when all traps are filled, and the filling at $\mu=0.60$ eV drops to about 0.95, or a gate shift of about 0.29 V. The trapped charge changes the oxide field by 0.6 MV/cm, below the several MV/cm at which good alumina roughly breaks down. For a flat 2 eV barrier and an oxide mass of 0.3, the tunnelling factor through the full oxide is about $10^{-17}$; a strong gate field tilts the barrier and raises this factor.

The assumption that matters most is the single chain. In a real crystal, motion parallel to the interface lowers the conduction edge, and a localized level need not follow. To size this, one dimer was placed in a row of 21 columns, the others having Ga-like caps, with like sites in neighbouring columns coupled by $-t$. The conduction edge becomes $E_c-2t$; $D$, $s$, $w$ and $V$ are held fixed, so the gap narrows. For $t=0.05$ eV the edge is at 0.60 eV and the trap at 0.49 eV, still 0.11 eV deep. For $t=0.15$ eV the edge is at 0.40 eV, and the lowest level above midgap is no longer below it. With chains 15 cells deep this level lies at 0.41 eV with dimer weight 0.13, but those values depend on the depth: in deeper arrays the level sinks towards the edge and spreads out (0.401 eV and weight 0.002 at 120 cells), as a band state does. In the infinite array the bound level disappears at about $t=0.14$ eV. A row has only one lateral direction. With two, as at a real interface, the edge is $E_c-4t$, the trap at $t=0.05$ eV is only 0.02 eV deep, and it disappears at about $t=0.06$ eV. Both values of $t$ are illustrative: for columns about 0.4 nm apart they give lateral masses above one electron mass, far heavier than in GaAs. The trap that survives at the smaller $t$ is therefore not evidence for one in GaAs.

So the trap is a possibility, not a rule. An As-As antibonding state may lie in the gap or overlap the conduction band, and deciding which for a particular interface takes a measurement or an atomistic calculation with a reliable gap. Within the single-chain model, the test of a passivating bond is whether both its levels leave the gap. The Ga-like cap passes and the equally strong As-As bond fails, although both saturate the dangling orbital. The numerical output below lists the main values used here.

## Computed results

```
Inputs D, s, w, V: 0.42, 2.00, 1.44, 2.00 eV
Gap edges: -0.700, +0.700 eV; gap 1.400 eV
Dangling As level: -0.420 eV
Gap states: capped As 0, As-As dimer 1
Gap states for D = 0 and V = s: 0
Thresholds V-, V+: 1.000, 4.000 eV
Trap energy: 0.5000 eV = 0.01837 hartree
Trap depth below conduction edge: 0.2000 eV
Amplitude ratio per cell: -0.7500
Weight on the two dimer orbitals: 0.2800
Finite model: bonds 301, valence levels 301
Rough lattice constant, cell length: 0.565, 0.2825 nm
Amplitude decay length: 0.982 nm
Mass, model and rough GaAs: 0.232, 0.067 m_e
Light-mass s, w: 3.451, 2.891 eV
Light-mass trap energy: 0.5296 eV
Trap energy, dimer stretched 5% (V as 1/d^2): 0.4435 eV
Trap energy, As shifted +0.5, -0.5 eV: 0.6097, 0.3283 eV
Trap energy, opposite As shifts of 0.5 eV: 0.5168 eV
Lateral coupling 0.05 eV: conduction edge 0.600 eV
  lowest level above midgap 0.4915 eV, dimer weight 0.2650
Lateral coupling 0.15 eV: conduction edge 0.400 eV
  lowest level above midgap 0.4138 eV, dimer weight 0.1307
Rough bond length, spring: 0.25 nm, 1000 eV/nm2
Lattice relaxation on filling: 0.0100 eV
Rough permittivities, oxide and semiconductor: 9, 13
Charging energy for radius 0.5 nm: 0.262 eV
Second-electron level: 0.762 eV
Temperature, kT: 300 K, 0.02585 eV
Fermi levels, off and on: 0.00, 0.60 eV
Trap filling, off and on: 7.97e-09, 0.9897
Electrons per trap, on, with second electron: 0.9906
Trap density: 3.00e+12 cm^-2
Fraction of a full dimer layer: 0.96 %
Oxide thickness, capacitance: 5.0 nm, 1.594 uF/cm2
Gate-voltage shift: 0.298 V
Oxide-field change: 0.597 MV/cm
Trap spacing, neighbour energy: 5.77 nm, 0.0227 eV
Rough oxide barrier, mass: 2.0 eV, 0.3 m_e
log10 of oxide tunnelling factor: -17.2
Rough capture cross-section: 1.0e-15 cm2
Nc, thermal speed: 4.352e+17 cm^-3, 4.157e+07 cm/s
Emission time, 300 K and 400 K: 0.253, 0.0206 us
```
